# Choosing the Response Kernel for Photoabsorption by a Closed 4d Shell: a program that tests the result

```python
# Radial time-dependent local-density response of a closed 4d shell.
# Result under test: a real static kernel K turns the bare dipole field r into
# a screened field phi = r + K y, y = X0 phi, and moves the 4d -> f resonance
# upward in energy while the total oscillator strength of the shell is kept.
# Rydberg units: H_l = -d2/dr2 + l(l+1)/r2 + v_s(r), e^2 = 2, lengths in bohr.
# P: radial 4d orbital; X0: independent-particle response; y: induced radial
# dipole density; a = -int r y dr; cross section = 4 pi alpha_fs omega Im a.
# Only 4d responds; transitions into the occupied 2p, 3p, 4p are blocked.
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.interpolate import CubicSpline
from scipy.optimize import brentq, minimize_scalar

Z, H_SCREEN, D_SCREEN = 50.0, 4.5, 1.0
R_REAL, ANGLE, ORDER = 10.0, 0.5, 13
CHANNELS = {1: 4.0 / 3.0, 3: 2.0}      # spin and angular weights for p and f
RY_EV = const.value('Rydberg constant times hc in eV')
BOHR = const.value('Bohr radius')
SIGMA_UNIT = 4 * np.pi * const.fine_structure * BOHR**2 / 1e-22   # megabarn


def potential(r):
    omega_screen = 1 / (H_SCREEN * (np.exp(r / D_SCREEN) - 1) + 1)
    return -2 * ((Z - 1) * omega_screen + 1) / r


# ---- Lobatto finite elements, coordinate rotated into the complex plane ----
legendre = np.polynomial.legendre.Legendre.basis(ORDER)
nodes = np.concatenate(([-1.0], np.sort(legendre.deriv().roots().real), [1.0]))
leg = legendre(nodes)
node_weights = 2 / (ORDER * (ORDER + 1) * leg**2)
gap = nodes[:, None] - nodes[None, :] + np.eye(ORDER + 1)
deriv = leg[:, None] / (leg[None, :] * gap)
np.fill_diagonal(deriv, 0.0)
deriv[0, 0] = -ORDER * (ORDER + 1) / 4
deriv[-1, -1] = ORDER * (ORDER + 1) / 4

inner_edges = [0, .1, .3, .6, 1, 1.6, 2.4, 3.4, 4.6, 6, 8, R_REAL]
edges = np.array(inner_edges + [13, 17, 22, 29, 38, 50, 65, 85], float)
n_elements = len(edges) - 1
size = n_elements * ORDER + 1
position = np.zeros(size, complex)
weight = np.zeros(size, complex)
stiffness = np.zeros((size, size), complex)
for e in range(n_elements):
    left, right = edges[e], edges[e + 1]
    half = (right - left) / 2
    q = 1.0 if right <= R_REAL else np.exp(1j * ANGLE)
    s = slice(e * ORDER, e * ORDER + ORDER + 1)
    x = left + half * (nodes + 1)
    position[s] = x if right <= R_REAL else R_REAL + (x - R_REAL) * q
    weight[s] += half * q * node_weights
    stiffness[s, s] += deriv.T @ (node_weights[:, None] * deriv) / (half * q)
position, weight = position[1:-1], weight[1:-1]
root_w = np.sqrt(weight)
kinetic = stiffness[1:-1, 1:-1] / (root_w[:, None] * root_w[None, :])
n_in = (len(inner_edges) - 1) * ORDER - 1
r = position[:n_in].real
w = weight[:n_in].real
kin_in = kinetic[:n_in, :n_in].real

# ---- orbitals in the real region, 4d shell and closed-shell density ----
box = {}
for l in range(4):
    box[l] = np.linalg.eigh(kin_in + np.diag(l * (l + 1) / r**2 + potential(r)))
e4d = box[2][0][1]
p4d = box[2][1][:, 1]                  # equals sqrt(w) * P(r)
density = np.zeros(n_in)
for l, shells in ((0, 4), (1, 3), (2, 2)):
    for k in range(shells):
        density += 2 * (2 * l + 1) * box[l][1][:, k]**2 / (4 * np.pi * r**2 * w)

# ---- local-density kernel: Dirac exchange, Gunnarsson-Lundqvist correlation
GL_C, GL_R = 0.0666, 11.4


def xc_energy_density(n):
    rs = (3 / (4 * np.pi * n))**(1 / 3)
    t = rs / GL_R
    ec = -GL_C * ((1 + t**3) * np.log(1 + 1 / t) + t / 2 - t**2 - 1 / 3)
    return n * (-1.5 * (3 * n / np.pi)**(1 / 3) + ec)


def xc_kernel(n):
    rs = (3 / (4 * np.pi * n))**(1 / 3)
    exchange = -(2 / 3) * (3 / np.pi)**(1 / 3) * n**(-2 / 3)
    return exchange - GL_C * GL_R / (3 * n * (rs + GL_R))


for n in (0.01, 0.3, 5.0):
    h = 1e-3 * n
    second = (xc_energy_density(n + h) - 2 * xc_energy_density(n)
              + xc_energy_density(n - h)) / h**2
    assert abs(second / xc_kernel(n) - 1) < 1e-4

rw = r * np.sqrt(w)
poisson = np.linalg.inv(kin_in + np.diag(2 / r**2))
k_hartree = 2 * (3 * poisson / np.outer(rw, rw) + np.outer(r, r) / R_REAL**3)
k_full = k_hartree + np.diag(3 * xc_kernel(density) / (4 * np.pi * r**2 * w))


def trial(s):
    return s**3 * np.exp(-3 * s)


point = np.argmin(abs(r - 1.3))
rp = r[point]
direct = 2 * (quad(lambda s: s * trial(s), 0, rp)[0] / rp**2
              + rp * quad(lambda s: trial(s) / s**2, rp, 40)[0])
assert abs((k_hartree @ (w * trial(r)))[point] / direct - 1) < 1e-6

# ---- outgoing-wave response ----
spectral = {}
for l in CHANNELS:
    ham = kinetic + np.diag(l * (l + 1) / position**2 + potential(position))
    energy, vec = np.linalg.eig(ham)
    blocked = np.argsort(energy.real)[:3] if l == 1 else np.array([], int)
    if l == 1:
        assert np.allclose(energy[blocked], box[1][0][:3], rtol=1e-6)
    spectral[l] = (energy, vec[:n_in], np.linalg.inv(vec)[:, :n_in], blocked)


def bare_response(omega, block=True):
    total = 0
    for l, c in CHANNELS.items():
        energy, vec, inverse, blocked = spectral[l]
        g = 1 / (e4d + omega - energy) + 1 / (e4d - omega - energy)
        if block:
            g[blocked] = 0
        total = total + c * (vec * g) @ inverse
    return p4d[:, None] * total * p4d[None, :]


unit = np.eye(n_in)


def polarizabilities(omega):
    """a(omega) for independent particles, Hartree kernel, full kernel."""
    x0 = bare_response(omega)
    source = x0 @ r
    out = [-(r @ source)]
    for kernel in (k_hartree, k_full):
        out.append(-(r @ np.linalg.solve(unit - x0 @ kernel, source)))
    return np.array(out)


def screened_field(omega):
    x0 = bare_response(omega)
    return r + k_full @ np.linalg.solve(unit - x0 @ k_full, x0 @ r)


# Rigid displacement: the field dv_s/dr must induce the density change dn/dr.
slope = potential(r + 1e-30j).imag / 1e-30
shifted = bare_response(0.0, block=False) @ slope
r2_mean = np.sum(p4d**2 * r**2)
assert abs(r @ shifted / -10 - 1) < 1e-5
assert abs(r**3 @ shifted / (-50 / 3 * r2_mean) - 1) < 1e-5

# ---- coupled-transition eigenproblem in a real box: second road ----
gaps, transitions, channel_sum, blocked_strength = [], [], {}, 0.0
for l, c in CHANNELS.items():
    de = box[l][0] - e4d
    t = np.sqrt(c) * p4d[:, None] * box[l][1]
    f = de * (r @ t)**2
    channel_sum[l] = f.sum()
    start = 3 if l == 1 else 0
    blocked_strength -= f[:start].sum()
    gaps.append(de[start:])
    transitions.append(t[:, start:])
assert abs(channel_sum[3] - 14) < 1e-4 and abs(channel_sum[1] + 4) < 1e-4
gaps = np.concatenate(gaps)
transitions = np.hstack(transitions)
assert gaps.min() > 0
root_gap = np.sqrt(gaps)
coupling = transitions.T @ k_full @ transitions
squares, modes = np.linalg.eigh(np.diag(gaps**2)
                                + 2 * np.outer(root_gap, root_gap) * coupling)
assert squares.min() > 0
mode_strength = (modes.T @ (root_gap * (r @ transitions)))**2
total_strength = 10 + blocked_strength
assert abs(mode_strength.sum() - total_strength) < 1e-3
for omega in (3j, 6 + 2j, 8 + 2j):     # damping makes box reflections small
    from_modes = np.sum(2 * mode_strength / (squares - omega**2))
    assert abs(polarizabilities(omega)[2] / from_modes - 1) < 1e-3

# ---- spectra on Gauss-Legendre panels, dense near threshold ----
threshold = -e4d
panels = np.array([0, .08, .16, .24, .34, .46, .62, .85, 1.2, 1.8, 2.8,
                   4.5, 7, 10])
PER_PANEL, LOW_PANEL = 10, 3
px, pw = np.polynomial.legendre.leggauss(PER_PANEL)
half_width = np.diff(panels) / 2
excess = (panels[:-1, None] + half_width[:, None] * (px + 1)).ravel()
excess_weight = (half_width[:, None] * pw).ravel()
photon = threshold + excess
a_scan = np.array([polarizabilities(om) for om in photon])
strength_density = photon[:, None] * a_scan.imag / np.pi
sigma = SIGMA_UNIT * photon[:, None] * a_scan.imag
assert sigma.min() > -1e-3


def peak(m):
    i = int(np.argmax(sigma[:, m]))
    assert 0 < i < len(photon) - 1
    found = minimize_scalar(
        lambda om: -SIGMA_UNIT * om * polarizabilities(om)[m].imag,
        bounds=(photon[i - 1], photon[i + 1]), method='bounded',
        options={'xatol': 1e-4})
    return found.x, -found.fun


peaks = [peak(m) for m in range(3)]
assert peaks[0][0] < peaks[2][0] < peaks[1][0]
assert peaks[2][1] < peaks[0][1]
static = polarizabilities(0.0).real
assert static[0] > static[2] > static[1] > 0

# ---- accumulated strength from a quarter circle, bound lines included ----
gx, gw = np.polynomial.legendre.leggauss(48)
arc_angle, arc_weight = np.pi / 4 * (gx + 1), np.pi / 4 * gw


def accumulated(cut):
    value = np.zeros(3)
    for th, wt in zip(arc_angle, arc_weight):
        om = cut * np.exp(1j * th)
        value -= wt * (om**2 * polarizabilities(om)).real / np.pi
    return value


top = threshold + panels[-1]
f_low, f_top = accumulated(threshold + panels[LOW_PANEL]), accumulated(top)
split = LOW_PANEL * PER_PANEL
near = excess_weight[:split] @ strength_density[:split]
window = excess_weight[split:] @ strength_density[split:]
assert np.allclose(f_top - f_low, window, atol=0.02), (f_top - f_low, window)
below = f_low - near

# Discrete independent-particle lines; the unresolved end of each Rydberg
# series is represented by the strength density at the series limit.
lines = 0.0
for l, c in CHANNELS.items():
    energy, vec, inverse, blocked = spectral[l]
    dipole = c * ((p4d * r) @ vec) * (inverse @ (p4d * r))
    bound = (energy.real < 0) & (abs(energy.imag) < 1e-5)
    bound[blocked] = False
    lines += np.sum((energy - e4d)[bound] * dipole[bound]).real
    n_last = 1 / np.sqrt(-energy[bound].real.max())
    om = threshold + 1e-4
    g = 1 / (e4d + om - energy) + 1 / (e4d - om - energy)
    g[blocked] = 0
    limit_density = -om * np.sum(g * dipole).imag / np.pi
    lines += limit_density / (n_last + 0.5)**2
assert abs(lines - below[0]) < 0.05, (lines, below[0])


def excess_response(om):
    a = polarizabilities(om).imag
    return a[2] - a[0]


after = (photon > peaks[0][0]) & (sigma[:, 2] > sigma[:, 0])
assert after.any()
first = int(np.argmax(after))
crossing = brentq(excess_response, max(photon[first - 1], peaks[0][0]),
                  photon[first], xtol=1e-5)
f_cross = accumulated(crossing)
lower, upper = f_cross - below, f_top - f_cross
beyond = total_strength - f_top
assert upper[2] > upper[0] and lower[2] < lower[0]


# ---- golden rule with directly integrated continuum orbitals ----
def continuum(l, energy):
    r0, k = 5e-4, np.sqrt(energy)
    u0 = r0**(l + 1) * (1 - Z * r0 / (l + 1))
    du0 = (l + 1) * r0**l - Z * (l + 2) / (l + 1) * r0**(l + 1)
    ends = np.array([40.0, 40.0 + 1.2 / k])
    sol = solve_ivp(
        lambda s, u: [u[1], (l * (l + 1) / s**2 + potential(s) - energy) * u[0]],
        (r0, ends[1]), [u0, du0], method='DOP853', rtol=1e-10, atol=1e-18,
        t_eval=np.concatenate((r, ends)))
    assert sol.success
    waves = [[float(mp.re(mp.coulombf(l, -1 / k, k * s))),
              float(mp.re(mp.coulombg(l, -1 / k, k * s)))] for s in ends]
    amplitude = np.linalg.norm(np.linalg.solve(np.array(waves), sol.y[0, -2:]))
    return sol.y[0, :n_in] / (amplitude * np.sqrt(np.pi * k))


def golden_rule(omega):
    field = screened_field(omega)
    bare_sum = full_sum = 0.0
    for l, c in CHANNELS.items():
        overlap = continuum(l, omega + e4d) * p4d * np.sqrt(w)
        bare, full = abs(overlap @ r)**2, abs(overlap @ field)**2
        bare_sum += c * bare
        full_sum += c * full
        if l == 3:
            ratio = full / bare
    expected = polarizabilities(omega).imag
    assert abs(np.pi * bare_sum / expected[0] - 1) < 1e-3
    assert abs(np.pi * full_sum / expected[2] - 1) < 1e-3
    return ratio, field[near_one] / r[near_one]


near_one = int(np.argmin(abs(r - 1.0)))
ratio_bare, field_bare = golden_rule(peaks[0][0])
ratio_full, field_full = golden_rule(peaks[2][0])
assert ratio_bare < 1 < ratio_full

euv = const.h * const.c / 13.5e-9 / const.e / RY_EV
sigma_euv = SIGMA_UNIT * euv * polarizabilities(euv).imag

# ---- report ----
names = ('independent', 'Hartree only', 'full TDLDA')
print(f'model: Z = {Z:.0f}, H = {H_SCREEN}, d = {D_SCREEN} bohr')
print(f'4d level = {e4d:.4f} Ry; threshold = {threshold * RY_EV:.2f} eV')
print(f'4d mean square radius = {r2_mean:.4f} bohr^2')
print('blocked 2p, 3p, 4p levels (Ry):', np.round(box[1][0][:3], 3))
print(f'full f-channel strength sum = {channel_sum[3]:.5f}')
print(f'full p-channel strength sum = {channel_sum[1]:.5f}')
print(f'strength added by the blocking: B = {blocked_strength:.4f}')
print(f'open strength S = 10 + B = {total_strength:.4f}')
print(f'strength of coupled modes = {mode_strength.sum():.4f}')
fine = np.linspace(excess[0], excess[-1], 20001)
for m, name in enumerate(names):
    print(f'{name}: static polarizability = {2 * static[m]:.4f} bohr^3')
    print(f'  peak at {peaks[m][0]:.3f} Ry = {peaks[m][0] * RY_EV:.2f} eV, '
          f'height {peaks[m][1]:.2f} Mb')
    high = fine[CubicSpline(excess, sigma[:, m])(fine) > peaks[m][1] / 2]
    print(f'  above half maximum: excess {high[0]:.2f} to {high[-1]:.2f} Ry')
print(f'TDLDA overtakes independent particles at {crossing:.3f} Ry')
print(f'top of scanned window = {top:.3f} Ry')
print('strengths: below threshold | to crossing | to top | beyond top')
for m, name in enumerate(names):
    print(f'  {name}: {below[m]:.2f} | {lower[m]:.2f} | '
          f'{upper[m]:.2f} | {beyond[m]:.2f}')
print(f'independent bound strength from discrete lines = {lines:.2f}')
print(f'f intensity ratio screened/bare at independent peak = {ratio_bare:.4f}')
print(f'f intensity ratio screened/bare at TDLDA peak = {ratio_full:.4f}')
print(f'phi/r at r = {r[near_one]:.3f} bohr, independent peak: '
      f'{field_bare.real:.3f} {field_bare.imag:+.3f}i')
print(f'phi/r at same radius, TDLDA peak: '
      f'{field_full.real:.3f} {field_full.imag:+.3f}i')
print(f'13.5 nm photon = {euv:.4f} Ry = {euv * RY_EV:.2f} eV')
print('cross sections at 13.5 nm (Mb), same order:', np.round(sigma_euv, 2))
print('excess energy (Ry) and cross sections (Mb), same order:')
for ex in (0.1, 0.25, 0.5, 0.75, 1.0, 1.5, 2.0, 3.0, 4.0, 6.0, 10.0):
    row = SIGMA_UNIT * (threshold + ex) * polarizabilities(threshold + ex).imag
    print(f'  {ex:5.2f}  {row[0]:7.2f}  {row[1]:7.2f}  {row[2]:7.2f}')
print('ALL CHECKS PASSED')
```

Printed output:

```
model: Z = 50, H = 4.5, d = 1.0 bohr
4d level = -5.2703 Ry; threshold = 71.71 eV
4d mean square radius = 0.9340 bohr^2
blocked 2p, 3p, 4p levels (Ry): [-308.941  -60.367  -10.214]
full f-channel strength sum = 14.00000
full p-channel strength sum = -4.00000
strength added by the blocking: B = 5.7941
open strength S = 10 + B = 15.7941
strength of coupled modes = 15.7941
independent: static polarizability = 1.4965 bohr^3
  peak at 5.408 Ry = 73.58 eV, height 619.93 Mb
  above half maximum: excess 0.11 to 0.18 Ry
Hartree only: static polarizability = 0.9650 bohr^3
  peak at 6.949 Ry = 94.55 eV, height 32.87 Mb
  above half maximum: excess 0.71 to 3.07 Ry
full TDLDA: static polarizability = 1.0146 bohr^3
  peak at 6.723 Ry = 91.46 eV, height 34.28 Mb
  above half maximum: excess 0.61 to 2.84 Ry
TDLDA overtakes independent particles at 5.903 Ry
top of scanned window = 15.270 Ry
strengths: below threshold | to crossing | to top | beyond top
  independent: 0.88 | 8.33 | 2.25 | 4.34
  Hartree only: 0.69 | 0.46 | 10.01 | 4.63
  full TDLDA: 0.79 | 0.60 | 9.83 | 4.58
independent bound strength from discrete lines = 0.89
f intensity ratio screened/bare at independent peak = 0.0024
f intensity ratio screened/bare at TDLDA peak = 6.4310
phi/r at r = 1.000 bohr, independent peak: -0.268 -0.080i
phi/r at same radius, TDLDA peak: 0.307 -1.843i
13.5 nm photon = 6.7501 Ry = 91.84 eV
cross sections at 13.5 nm (Mb), same order: [ 5.9  32.28 34.27]
excess energy (Ry) and cross sections (Mb), same order:
   0.10   229.84     1.95     2.36
   0.25    90.24     3.70     4.69
   0.50    24.62     9.71    12.81
   0.75    14.92    17.90    22.86
   1.00    10.47    25.13    30.06
   1.50     5.77    32.39    34.24
   2.00     3.30    31.52    30.36
   3.00     1.16    17.49    14.81
   4.00     0.54     5.93     4.72
   6.00     0.56     0.44     0.38
  10.00     0.97     0.87     0.88
ALL CHECKS PASSED
```
